Dear Clara,

If the transition of your erbium ion lies exactly at a photonic band edge whose density of states diverges as an inverse square root, the ion keeps 4/9 of its excitation for good. One ion level and one photon mode are enough to show where this number comes from. Below I solve that small model, enlarge it to the full band, and set the result against an edge where the density of states rises as a square root.

## What is assumed

The ion is a two-level system with transition frequency $\omega_0$. The silicon inverse opal enters through one band edge at $\omega_c$, with no photon states below it. All frequencies are angular, and I count them from the edge:

- $\delta=\omega_0-\omega_c$ is the detuning of the ion,
- $u=\omega-\omega_c\ge 0$ is the frequency of a band mode,
- $\lambda$ is the frequency of a stationary state, with $\lambda=-x$ and $x>0$ if it lies in the gap.

There is one excitation, the rotating-wave approximation holds, and nothing absorbs. For the numbers I use an assumed photon energy of 0.8 eV at the edge. This is below the fundamental gap of silicon, 1.12 eV at 300 K (compiled value, Wing 2021), so a photon cannot by itself lift an electron across that gap.

Let $c$ be the amplitude of the excited ion and $b_k$ that of a photon in mode $k$, with mode phases chosen so that the couplings $g_k$ are real and positive. Then

$$i\dot c=\delta\,c+\sum_k g_k b_k,\qquad i\dot b_k=u_k b_k+g_k c .$$

A stationary state with frequency $\lambda$ has $b_k=g_k c/(\lambda-u_k)$. Inserting this in the first equation and normalising gives

$$\lambda-\delta=\sum_k\frac{g_k^2}{\lambda-u_k},\qquad Z\equiv|c|^2=\frac{1}{1+\sum_k g_k^2/(\lambda-u_k)^2}. \tag{1}$$

An ion that starts excited has overlap $\sqrt Z$ with this state. The state therefore contributes $Z e^{-i\lambda t}$ to $c(t)$: one factor $\sqrt Z$ for entering it and one for being found on the ion again.

## One ion, one mode

Put the ion at the edge, $\delta=0$. Give it a single mode at $u=\beta$ with coupling $g=\sqrt2\,\beta$, where $\beta$ is a frequency that sets the strength of the coupling. In the basis (excited ion, photon) the Hamiltonian divided by $\hbar$ is

$$H=\beta\begin{pmatrix}0&\sqrt2\\ \sqrt2&1\end{pmatrix}.$$

Its eigenvalues follow from $\lambda^2-\beta\lambda-2\beta^2=0$:

$$\lambda_-=-\beta,\qquad \lambda_+=2\beta .$$

The lower state lies in the gap. Its normalised vector is $(\sqrt2,-1)/\sqrt3$, so its weight on the ion is $Z=2/3$. The upper state has the remaining weight, 1/3. An ion excited at $t=0$ evolves as

$$c(t)=\tfrac23e^{i\beta t}+\tfrac13e^{-2i\beta t},\qquad |c|^2=\tfrac59+\tfrac49\cos3\beta t .$$

The mean value 5/9 is the sum of two squares: 4/9 from the state in the gap and 1/9 from the state above the edge. With one mode the second part has nowhere to go, and the population oscillates. What a real band must do is remove the second part and leave the first alone.

## Adding modes without moving the bound state

The mode was chosen as the first member of a family. For $N$ modes take the angles $\theta_k=(2k-1)\pi/(4N)$, with $k=1,\dots,N$, and set

$$u_k=\beta\tan^2\theta_k,\qquad g_k^2=\frac{\beta^2}{N\cos^2\theta_k}. \tag{2}$$

For $N=1$ the angle is $\pi/4$, which returns $u=\beta$ and $g^2=2\beta^2$.

Now test $\lambda=-\beta$ in (1). Because $\beta+u_k=\beta/\cos^2\theta_k$,

$$\sum_k\frac{g_k^2}{\beta+u_k}=\frac1N\sum_k\beta=\beta,\qquad \sum_k\frac{g_k^2}{(\beta+u_k)^2}=\frac1N\sum_k\cos^2\theta_k=\frac12 .$$

The last step holds because the angles pair up as $\theta$ and $\pi/2-\theta$, and the two squared cosines of a pair add to 1; an unpaired middle angle is $\pi/4$ and gives 1/2. So for every $N$ there is a bound state at $-\beta$ with $Z=2/3$. The small model has the same bound-state frequency and the same ion weight as each larger one.

What changes is the rest. For $N=2$ the other two eigenvalues are $\lambda=\beta(7\pm\sqrt{33})/2$, that is 0.628$\,\beta$ and 6.37$\,\beta$. Equation (1) gives them ion weights of 0.254 and 0.0796, which together make 1/3. The time-averaged population is the sum of the squared weights. It drops from 5/9, or 0.556, for one mode to 0.515 for two, while the bound state still supplies 0.444 of it.

## The full band

Let $N$ grow. The angles fill the interval from 0 to $\pi/2$ with density $2N/\pi$, and (2) turns into a coupling density

$$J(u)=\sum_k g_k^2\,\delta_{\rm D}(u-u_k)\;\to\;\frac{\beta^{3/2}}{\pi\sqrt u},\qquad u>0, \tag{3}$$

where $\delta_{\rm D}$ is the Dirac delta function. This is the inverse-square-root edge. It arises if the band minimum lies on a whole sphere of wavevectors, $|\mathbf k|=k_0>0$, and the coupling is constant near it. With $u\propto(|\mathbf k|-k_0)^2$, the number of modes in a thin shell is proportional to $d|\mathbf k|$ and hence to $u^{-1/2}du$. I call this edge isotropic and let (3) hold for all $u>0$.

For a general detuning the sum in (1) becomes the self-energy

$$\Sigma(-x)=-\int_0^\infty\frac{J(u)\,du}{x+u}=-\frac{\beta^{3/2}}{\sqrt x},$$

and the condition for a bound state is

$$(x+\delta)\sqrt x=\beta^{3/2}. \tag{4}$$

The left side can equal the positive right side only where $x+\delta>0$. There it rises steadily from zero, and it grows without bound. Equation (4) therefore has exactly one solution for every detuning, even with the ion tuned into the band. The weight follows from the slope of $\Sigma$ and from (4):

$$Z=\frac{1}{1+\beta^{3/2}/(2x^{3/2})}=\frac{2x}{3x+\delta}. \tag{5}$$

At $\delta=0$ this gives $x=\beta$ and $Z=2/3$, as in the small model.

The small model also extends to other detunings. One mode at $u=x$ with $g^2=2\beta^{3/2}\sqrt x$, where $x$ solves (4), has an eigenvalue $-x$ with the weight (5).

## Where the other third goes

Just above the real axis inside the band, $\sqrt{-\lambda}$ becomes $-i\sqrt u$, so that $\Sigma=-i\beta^{3/2}/\sqrt u$. At $\delta=0$ the ion's spectral weight per unit frequency is then

$$A(u)=-\frac1\pi\,{\rm Im}\,\frac{1}{u+i\beta^{3/2}/\sqrt u}=\frac{\beta^{3/2}}{\pi}\,\frac{\sqrt u}{u^3+\beta^3}.$$

The substitution $v=(u/\beta)^{3/2}$ gives

$$\int_0^\infty A\,du=\frac{2}{3\pi}\int_0^\infty\frac{dv}{1+v^2}=\frac13 .$$

Together with 2/3 from the bound state this accounts for the whole ion. The mean frequency of this remainder, $3\int_0^\infty uA\,du$, equals $2\beta$. That is the upper level of the two-state model: the full band spreads this level into a continuum and keeps its mean.

The amplitude is now

$$c(t)=\tfrac23e^{i\beta t}+\int_0^\infty A(u)\,e^{-iut}\,du .$$

Since $A$ is integrable, the Riemann–Lebesgue lemma makes the second term vanish at long times, and

$$|c(t)|^2\to Z^2=\tfrac49 .$$

The full balance is simple. The bound state holds 2/3 of the probability, of which 4/9 is on the ion and 2/9 is in the photon cloud bound to it. The last 1/3 goes into the band.

## How long to wait

Write $\tau=\beta t$ and $s=u/\beta$. For $\tau>0$ the path of the integral can be turned from the positive real axis to $s=-iy$. The turn crosses one pole, at $s=e^{-i\pi/3}$, and the result is

$$c=\tfrac23e^{i\tau}+\tfrac23e^{-i\tau/2-\sqrt3\,\tau/2}+\frac{e^{-3\pi i/4}}{\pi}\int_0^\infty\frac{\sqrt y\,e^{-y\tau}}{1+iy^3}\,dy. \tag{6}$$

The second term decays exponentially. In the third, $|1+iy^3|\ge1$, so its size is at most $\tau^{-3/2}/(2\sqrt\pi)$. The distance of $c$ from its bound part therefore obeys

$$r\le\tfrac23e^{-\sqrt3\,\tau/2}+\frac{1}{2\sqrt\pi\,\tau^{3/2}},$$

and the population differs from 4/9 by at most $\tfrac43r+r^2$.

For a time scale I take an assumed coupling frequency $\beta$ = 10⁶ s⁻¹. Equation (6) then gives:

| $\beta t$ | time (s) | population of the ion |
|---|---|---|
| 2 | 2.00 × 10⁻⁶ | 0.298 |
| 5 | 5.00 × 10⁻⁶ | 0.463 |
| 10 | 1.00 × 10⁻⁵ | 0.456 |
| limit | | 0.444 |

At $\beta t=10$ the bound allows a difference of at most 0.0121 from the limit.

## How well the ion must be tuned

Differentiating (4) at $\delta=0$ gives $dx/d\delta=-2/3$. Writing (5) as $Z=2/(3+\delta/x)$ gives $dZ/d\delta=-2/(9\beta)$. To first order in the detuning,

$$Z^2\simeq\frac49-\frac{8}{27}\,\frac{\delta}{\beta}.$$

Suppose you accept a change of 0.01 in the final population. At this order the detuning must stay within $|\delta|/2\pi$ = 5370 Hz, a fraction 2.78 × 10⁻¹¹ of the edge frequency. The bound state itself lies $\beta/2\pi$ = 1.59 × 10⁵ Hz below the edge. These figures belong to the assumed $\beta$ and photon energy, and both frequency widths scale in proportion to $\beta$.

## The other kind of edge

Suppose instead that the band minimum sits at isolated wavevectors and is quadratic in all three directions. The number of modes in a shell around such a point is proportional to $q^2dq$, with $u\propto q^2$, so the density of states rises as $\sqrt u$. This is the anisotropic edge. To keep the self-energy finite I let the coupling density fall off above a frequency $\Lambda$:

$$J(u)=\frac S\pi\,\frac{\sqrt{u\Lambda}}{u+\Lambda},\qquad \Sigma(-x)=-\frac{S}{1+\sqrt{x/\Lambda}} .$$

Here $S$ is the size of the self-energy at the edge. The bound state must satisfy

$$(x+\delta)\left(1+\sqrt{x/\Lambda}\right)=S. \tag{7}$$

At $x=0$ the left side equals $\delta$, and it rises with $x$ wherever $x+\delta>0$. A solution with $x>0$ exists if $\delta<S$, and none exists if $\delta\ge S$. This is the contrast with (4): there the self-energy diverges at the edge and pushes a state into the gap at any detuning, whereas here it has the finite size $S$ and can be outrun.

The weight is

$$Z=\left[1+\frac{S}{2\sqrt{x\Lambda}\,(1+\sqrt{x/\Lambda})^2}\right]^{-1},$$

which goes to zero as $x\to0$. The trapped population therefore vanishes continuously as $\delta$ approaches $S$ from below. For $\delta>S$ all the ion's weight lies in the continuous spectrum

$$A(u)=\frac{J(u)}{\left[u-\delta+S/(1+u/\Lambda)\right]^2+\pi^2J(u)^2},$$

whose integral is 1, and the ion decays completely.

For a comparison I assume $S$ = 10⁶ s⁻¹, equal to $\beta$, and $\Lambda$ = 10⁸ s⁻¹. The final populations $Z^2$ are:

| $\delta/\beta$ | isotropic edge | anisotropic edge |
|---|---|---|
| −2 | 0.800 | 0.958 |
| 0 | 0.444 | 0.918 |
| 1/2 | 0.290 | 0.879 |
| 2 | 0.0247 | 0 |

In both columns the population falls as the ion is tuned upwards, because $x$ shrinks and $Z$ shrinks with it. The last row separates the two models. With the ion inside the band by $2\beta$, the isotropic edge still holds back a small part of the excitation, and the anisotropic edge holds back none.

For your inverse opal the question to settle first is thus the shape of the band minimum near the ion's line. A minimum on a sphere of wavevectors leads to (4), with 4/9 at zero detuning. Isolated quadratic minima lead to (7), where the final population depends on $S$ and $\Lambda$ as well, and where trapping ends at $\delta=S$.

With warm regards,

Jonas